# Why a glass keeps the density fluctuations of its fictive temperature

Suppose the small-angle scattering of silica glass at 300 K is read with the formula for an equilibrium fluid, \(S(0)=nk_BT/K\), where \(n\) is the number density and \(K\) the bulk modulus. With \(K=37\) GPa this gives \(S(0)=0.0025\). The estimate derived below, for the same rough material parameters, is 0.0255, ten times larger. Read backwards, the fluid formula would assign the room-temperature glass a temperature of about 3100 K. Someone who trusted it might blame the excess scattering on voids or impurities, although a dense, pure glass must show it.

The fluid formula assumes that every density fluctuation is in equilibrium at the present temperature. In a glass only the vibrations are. A model that can be solved completely shows the failure.

## Conventions

For \(N\) particles at positions \(\mathbf r_j\),

\[
\rho_{\mathbf q}=\sum_j e^{-i\mathbf q\cdot\mathbf r_j},\qquad
S(q)=\frac{\langle|\rho_{\mathbf q}|^2\rangle}{N},\qquad \mathbf q\neq0 .
\]

\(S(0)\) means the limit \(q\to0\) taken after the sample has been made large. It therefore excludes the forward beam. For a glass, the average runs over vibrations and over samples prepared in the same way.

## The counter-example: a chain that can freeze

Take a chain of atoms with independent bonds, in reduced units with \(k_B=1\). Each bond is short (\(s\)) or long (\(l\)), and in state \(\sigma\) its energy at length \(\ell\) is

\[
u_\sigma(\ell)=\varepsilon_\sigma+\tfrac12k_\sigma(\ell-a_\sigma)^2 .
\]

The rest lengths are \(a_s=1.0\) and \(a_l=1.3\), the spring constants \(k_s=400\) and \(k_l=300\), and the energies \(\varepsilon_s=0\) and \(\varepsilon_l=3\). The chain is under pressure (here a force) \(P=0.5\), so a bond has the weight \(e^{-(u_\sigma+P\ell)/T}\). Completing the square,

\[
\tfrac12k_\sigma(\ell-a_\sigma)^2+P\ell
=\tfrac12k_\sigma\Big(\ell-a_\sigma+\frac{P}{k_\sigma}\Big)^2+Pa_\sigma-\frac{P^2}{2k_\sigma}.
\]

Within one state the length is thus Gaussian, with mean \(\ell_\sigma=a_\sigma-P/k_\sigma\) and variance \(T/k_\sigma\). The mean does not depend on temperature.

**Structure factor.** Close \(N\) bonds into a ring of length \(L\), with mean bond length \(\bar\ell=L/N\), and choose \(q=2\pi m/L\) with a fixed integer \(m\ge1\). Write \(x_j=j\bar\ell+u_j\). For large \(N\) the product \(qu_j\) is small, since \(u_j\) grows as \(\sqrt N\) while \(q\) falls as \(1/N\). Hence

\[
\rho_q\simeq\sum_je^{-iqj\bar\ell}(1-iqu_j)=-iq\,u_q,\qquad u_q=\sum_ju_je^{-iqj\bar\ell},
\]

because the phases alone sum to zero. The bond deviations are \(\delta_j=\ell_j-\bar\ell=u_j-u_{j-1}\). Their transform is \(\delta_q=(1-e^{-iq\bar\ell})u_q\), so

\[
|\rho_q|^2=\frac{q^2|\delta_q|^2}{4\sin^2(q\bar\ell/2)}\;\to\;\frac{|\delta_q|^2}{\bar\ell^2}.
\]

The bonds are independent and the constant \(\bar\ell\) drops out of \(\delta_q\), so \(\langle|\delta_q|^2\rangle=N\,\mathrm{var}(\ell)\). Therefore \(S(0)=\mathrm{var}(\ell)/\bar\ell^2\).

If a fraction \(p\) of the bonds is long, the variance is the mean of the variances within the states plus the variance of the state means:

\[
\mathrm{var}(\ell)=T\Big(\frac{1-p}{k_s}+\frac{p}{k_l}\Big)+p(1-p)\,b^2,\qquad b=\ell_l-\ell_s. \tag{1}
\]

The first term is vibration, the second is structure.

**Two compressibilities.** In equilibrium \(\bar\ell=\sum_\sigma\int\ell\,e^{-(u_\sigma+P\ell)/T}d\ell\,/Z\), with \(Z\) the same expression without the factor \(\ell\). Differentiating numerator and denominator,

\[
\frac{\partial\bar\ell}{\partial P}=-\frac{\langle\ell^2\rangle-\langle\ell\rangle^2}{T}=-\frac{\mathrm{var}(\ell)}{T}.
\]

With \(\kappa=-\bar\ell^{-1}\partial\bar\ell/\partial P\) and \(n=1/\bar\ell\), this gives \(nT\kappa_{\rm liq}=\mathrm{var}(\ell)/\bar\ell^2=S(0)\), the fluid formula. At \(T=1\), a direct sum over atomic positions gives 0.00642 and \(nT\kappa_{\rm liq}\) gives 0.00641.

If the bond states cannot change, pressure only shifts the means \(\ell_\sigma\), and

\[
nT\kappa_{\rm gl}=\frac{T}{\bar\ell^2}\Big(\frac{1-p}{k_s}+\frac{p}{k_l}\Big). \tag{2}
\]

This is the vibrational term alone. The structural term \(p(1-p)b^2\) is absent from the compressibility of the frozen chain, yet the atoms still scatter from that disorder.

**Cooling.** Let the long-bond fraction relax by

\[
\frac{dp}{dt}=\frac{p_{\rm eq}(T)-p}{\tau(T)},\qquad \tau=\tau_0e^{E/T},
\]

with \(E=20\) and \(\tau_0=10^{-8}\), while \(T\) falls from 2.0 to 0.2 at a constant rate \(r\). The structure can follow as long as \(\tau\) grows by much less than itself during a time \(\tau\), that is, while \(|d\tau/dt|=r\tau E/T^2\ll1\). It falls out of equilibrium when this number is of order one. The fictive temperature \(T_f\) is defined by \(p_{\rm eq}(T_f)=p\), with \(p\) the final fraction. Since the bonds are independent, this one number describes the whole frozen structure.

For \(r=10^{-1}\) the result is \(T_f=1.094\) and \(p=0.0608\); for \(r=10^{-4}\) it is \(T_f=0.812\) and \(p=0.0234\). At these temperatures \(r\tau E/T_f^2\) is 1.47 and 1.49, as the estimate requires.

Now compare the two glasses at the same temperature, \(T=0.2\), and the same pressure. For the slowly cooled one, \(b=1.29833-0.99875=0.2996\) and \(\bar\ell=0.9988+0.0234\times0.2996=1.0058\). The two parts of \(S(0)\) are

\[
\frac{0.0234\times0.9766\times0.2996^2}{1.0058^2}=0.0020,
\]

\[
\frac{0.2}{1.0058^2}\Big(\frac{0.9766}{400}+\frac{0.0234}{300}\Big)=0.0005 .
\]

Their sum is 0.0025. The sum over explicit atomic positions, taken over 4000 rings of 1024 bonds and the eight smallest wavevectors, gives 0.00254, with a statistical error of about 0.6 %. For the rapidly cooled glass the same sum gives 0.00546, against 0.00545 from the formula.

The fluid formula with the glass compressibility gives 0.00050 and 0.00049, too small by factors of about 5 and 11. Between the two glasses \(nT\kappa_{\rm gl}\) differs by 1 %, while \(S(0)\) differs by a factor of 2.16 (2.15 from the sampled sums). The fluid formula cannot turn a 1 % difference in compressibility into such a factor. The thermal history enters separately, through the frozen disorder.

By (1) and (2), the structural term can be written with quantities of the liquid at \(T_f\):

\[
\frac{p(1-p)b^2}{\bar\ell^2}=nT_f\,\big(\kappa_{\rm liq}-\kappa_{\rm gl}\big)_{T_f}. \tag{3}
\]

The difference matters. The vibrations at \(T_f\) also contributed to the liquid's fluctuations, but they were not frozen.

## The general statement

Consider a glass in three dimensions whose structure was in equilibrium at \(T_f\) and has not relaxed since. Then

\[
\boxed{S(0)=nk_B\left[T_f\left(\frac1{K_{\rm liq}}-\frac1{M_f}\right)+\frac{T}{M}\right]} \tag{4}
\]

Here \(K_{\rm liq}\) is the isothermal bulk modulus of the equilibrium liquid at \(T_f\). \(M_f\) and \(M\) are the isothermal longitudinal moduli \(K+\tfrac43G\) of the glass at \(T_f\) and at \(T\), with \(G\) the shear modulus. The assumptions are a single fictive temperature, fixed composition, linear isotropic elasticity at long wavelengths, classical vibrations, and a frozen density pattern that cooling changes only by uniform contraction.

The chain suggests (4), but it cannot show which modulus belongs in the glass terms, because in one dimension there is no shear.

## Proof

**Fluctuations from a stiffness.** Let a displacement field \(\mathbf u\) have the volume strain \(e=\nabla\cdot\mathbf u\). To first order the density changes by \(-ne\), so \(\rho_{\mathbf q}=-n\,e_{\mathbf q}\) with \(e_{\mathbf q}=\int e\,e^{-i\mathbf q\cdot\mathbf r}d^3r\). If a plane wave of strain costs the free energy \(\tfrac12Ce^2\) per volume, the total cost in a volume \(V\) is

\[
F=\frac{C}{2V}\sum_{\mathbf q}|e_{\mathbf q}|^2 .
\]

Since \(e_{-\mathbf q}=e_{\mathbf q}^*\), each pair \(\pm\mathbf q\) contributes \((C/V)(x^2+y^2)\), where \(x\) and \(y\) are the real and imaginary parts of \(e_{\mathbf q}\). The Boltzmann factor gives each the variance \(k_BTV/2C\). Adding them, \(\langle|e_{\mathbf q}|^2\rangle=k_BTV/C\), and

\[
S(0)=\frac{n^2}{N}\,\frac{k_BTV}{C}=\frac{nk_BT}{C}. \tag{5}
\]

**The stiffness of a liquid.** An equilibrium liquid has no static resistance to shear, so \(C=K_{\rm liq}\).

**The stiffness at fixed structure.** The displacement that changes the density in a plane wave lies along \(\mathbf q\), say along \(x\). The strain is then \(\mathrm{diag}(e,0,0)\), with volume part \(e\) and traceless part \(e\,\mathrm{diag}(\tfrac23,-\tfrac13,-\tfrac13)\). The elastic energy density is \(\tfrac12K\) times the squared volume strain plus \(G\) times the sum of squares of the traceless part:

\[
\tfrac12Ke^2+Ge^2\Big(\tfrac49+\tfrac19+\tfrac19\Big)=\tfrac12\Big(K+\tfrac43G\Big)e^2 .
\]

Hence \(C=M\). A density wave in a solid cannot avoid shear. The volume of a whole free body can, since the body may strain equally in all directions, and its fluctuations are governed by \(K\). Scattering at small but nonzero \(q\) measures the wave.

A triangular lattice of unit springs with unit spacing separates the two candidates. Its dynamical matrix at small \(q\) gives \(S/T=0.8889\). In two dimensions the longitudinal modulus is \(M=K+G\), not \(K+\tfrac43G\). Moduli obtained independently from the energy of finite deformations give \(n/M=0.8889\) and \(n/K=1.3333\).

**Splitting the variance.** Let \(X\) denote the structure, meaning everything that stops changing at the glass transition. Write \(\rho_{\mathbf q}=\langle\rho_{\mathbf q}\rangle_X+\delta\rho_{\mathbf q}\), where \(\langle\cdot\rangle_X\) averages over vibrations at fixed \(X\). By construction \(\langle\delta\rho_{\mathbf q}\rangle_X=0\), so the cross terms vanish and

\[
S=\underbrace{\frac{\langle|\langle\rho_{\mathbf q}\rangle_X|^2\rangle}{N}}_{S_{\rm str}}
+\underbrace{\frac{\langle|\delta\rho_{\mathbf q}|^2\rangle}{N}}_{S_{\rm vib}} .
\]

At \(T_f\) the structure still has its equilibrium distribution, so the sum equals \(nk_BT_f/K_{\rm liq}\). The vibrational part is (5) with \(C=M_f\), since in a large sample the elastic moduli are the same for all typical structures. Subtracting,

\[
S_{\rm str}=nk_BT_f\left(\frac1{K_{\rm liq}}-\frac1{M_f}\right).
\]

**Cooling.** Below \(T_f\) the distribution of \(X\) no longer changes. A uniform contraction scales all positions by one factor and leaves \(S_{\rm str}\) unchanged at the correspondingly scaled \(q\), so its limit \(q\to0\) stays the same. Strictly, then, the \(n\) in the frozen term is the density at \(T_f\). The vibrations remain in equilibrium and give \(nk_BT/M\). The sum is (4).

## Does the frozen pattern really stay fixed?

A glass is an elastic body under internal stress, and its density pattern is a balance of forces. If the moduli change on cooling, the balance may shift. A model with explicit structural strains shows when it does. Let \(v\) be a structural volume strain, \(d\) a structural shear strain along \(\mathbf q\), and \(g=\tfrac43G\), with energy density

\[
f=\tfrac12\big[K(e-v)^2+g(e-d)^2+av^2\big].
\]

In the liquid both strains adjust. Minimizing over \(d\) gives \(d=e\), which removes the shear term. Minimizing over \(v\) gives \(v=Ke/(K+a)\), and what remains is \(\tfrac12\frac{Ka}{K+a}e^2\). So \(1/K_{\rm liq}=1/K+1/a\), and the static shear stiffness is zero, as required.

With \(v\) and \(d\) frozen, \(e\) vibrates with stiffness \(K+g=M\) about

\[
e^*=\frac{Kv+gd}{M}=v+\frac gM\,(d-v).
\]

To find the distribution of \(v\) and \(d\) at \(T_f\), insert \(e=e^*\) into \(f\), which leaves \(\tfrac12\big[\frac{Kg}{M}(d-v)^2+av^2\big]\). Thus \(v\) and \(d-v\) are independent, with variances proportional to \(1/a\) and \(M/(Kg)\). In units of \(k_BT_f/V\),

\[
\mathrm{var}(e^*)=\frac1a+\frac{g^2}{M^2}\,\frac{M}{Kg}=\frac1a+\frac{g}{KM}
=\frac1a+\frac1K-\frac1M=\frac1{K_{\rm liq}}-\frac1M ,
\]

where \(g=M-K\) was used. This agrees with the general proof.

After cooling, \(g/M\) in \(e^*\) takes its new value \(g'/M'\), while the distribution of \(v\) and \(d\) keeps the old one:

\[
\mathrm{var}(e^*)'=\frac1a+\Big(\frac{g'}{M'}\Big)^2\frac{M}{Kg}.
\]

In this model the frozen part is unchanged if \(G/K\) is unchanged, even if both moduli vary. Otherwise there is a correction, which is sized below.

## Limits

At \(T=T_f\) the terms with \(M_f\) and \(M\) cancel, and (4) joins the liquid value continuously. As \(T\to0\), \(S(0)\) tends to \(S_{\rm str}\), not to zero. Quantum mechanics does not alter this limit: it replaces \(k_BT\) in the vibrational part by \(\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)\), which at \(T=0\) is \(\tfrac12\hbar\omega\) and vanishes with \(q\), because \(\omega\propto q\).

If only one structure is possible, as in a perfect crystal, \(S_{\rm str}=0\). If its elasticity is also isotropic, \(S(0)=nk_BT/M\). Even then the fluid formula with the solid's \(K\) is wrong, now by the factor \(M/K\).

## Silica glass in numbers

The inputs are rough typical values: \(T_f=1450\) K, \(K_{\rm liq}=15\) GPa, \(K=42\) and \(G=34\) GPa for the glass at \(T_f\), and \(K=37\) and \(G=31\) GPa at \(T=300\) K. Then \(M_f=87.3\) GPa and \(M=78.3\) GPa. A mass density of 2200 kg/m³ means 22.05 SiO₂ units per nm³, and \(S\) counts these units.

With \(nk_B=3.045\times10^{-4}\) GPa/K, the product \(nk_BT_f\) is 0.4415 GPa and \(nk_BT\) is 0.0913 GPa. Hence

\[
S_{\rm str}=\frac{0.4415}{15}-\frac{0.4415}{87.3}=0.0294-0.0051=0.0244,
\]

\[
S_{\rm vib}=\frac{0.0913}{78.3}=0.0012,
\]

where the first difference is formed before rounding. The total, also formed before rounding, is 0.0255. The frozen part is 21 times the vibrational part, so cooling this glass from 300 K towards absolute zero would lower \(S(0)\) by less than 5 %.

Using the liquid's modulus at 300 K does not rescue the fluid formula: \(0.0913/15=0.0061\) is still too small by a factor of 4.2. Using \(K\) instead of \(M_f\) in the frozen term would give 0.0189, about 22 % below the correct 0.0244. A glass with \(T_f=1300\) K, all moduli held fixed, would have \(S(0)=0.0230\), a reduction of 10 %. Annealing can thus reduce this scattering, but only as far as \(T_f\) can be lowered in the time available.

The neglected effects are small for these inputs:

- The drift of \(G/K\) raises the frozen part by 0.75 % in the strain model. This figure relies on the structural strains being what stays fixed. If the internal stress \(Kv+gd\) stayed fixed instead, the frozen part would scale as \((M_f/M)^2\) and rise by 24 %.
- Thermal contraction between \(T_f\) and 300 K is 0.17 % in volume, for a rough expansion coefficient of \(1.5\times10^{-6}\) K⁻¹.
- If that coefficient varied as the tenth power of the local density, an assumed sensitivity, uneven contraction would change the frozen part by about 3.5 % if each region could contract freely. The surrounding glass resists, and only a share \(K/M\) of the unevenness reaches the density, which roughly halves this figure.
- At \(q=0.1\) nm⁻¹ the quantum correction is \(2\times10^{-5}\) of the vibrational part.
- Taking \(M\) from sound waves, which are adiabatic, would change it by a relative \(7\times10^{-6}\).

Provided the strain model describes the drift, the uncertainty of the inputs outweighs all of these. A 10 % change in \(1/K_{\rm liq}\) alone moves the frozen part by 12 %.

## Real glasses and deposited films

The parameters above are meant for bulk silica cooled from the melt, where (4) should give the size of the density scattering to within the roughness of its inputs. Real glass relaxes over a range of temperatures, so one \(T_f\) is an approximation; the comparison of 1450 K with 1300 K shows that an ambiguity of 150 K matters at the 10 % level. An amorphous oxide film made by sputtering or another deposition process breaks a stronger assumption: it was never an equilibrium liquid, and \(S_{\rm str}\) need not correspond to any \(T_f\). The split into a structural and a vibrational part still holds, but the structural part must then be measured, and (4) cannot say how far it lies from 0.0244. Voids and variations of composition add scattering of their own. For a free-standing film and a wavevector in its plane, the wavelength \(2\pi/q\) must also be short compared with the film thickness, because the free surfaces let the thickness adjust and spoil the uniaxial strain used in the proof. At \(q=0.1\) nm⁻¹ the wavelength is 63 nm, so a film of that thickness or less does not meet this condition. For the vibrational part the elastic effect is modest: in a thin film \(M=78.3\) GPa is replaced by the plate modulus \(E/(1-\nu^2)=74.9\) GPa, with \(E\) Young's modulus and \(\nu\) Poisson's ratio, a change of under 5 %. The condition is also not sufficient, because roughness of the surfaces modulates the thickness \(h\) and scatters as well. Capillary waves frozen at \(T_f\) on both faces would add \(2nk_BT_f/(\gamma q^2h)\). With a rough surface tension \(\gamma=0.3\) N/m and \(q=0.1\) nm⁻¹ this is about 4.7 for \(h=63\) nm and still 0.03 for \(h=10\) µm, against 0.0255 for the bulk.

The full set of computed values is in the numerical output below.

## Computed values

```
CHAIN MODEL (reduced units, kB = 1)
bond rest lengths: 1.0, 1.3
spring constants: 400, 300
energy of long bond: 3.0; pressure: 0.5
liquid at T = 1.0: S sampled 0.00642, n T kappa 0.00641
barrier 20, attempt time 1e-08, cooled from T = 2.0 to 0.2
cooling rate 1e-01: Tf = 1.094, long-bond fraction 0.0608
  rate*tau*E/Tf^2 = 1.47
  S sampled 0.00546, formula 0.00545
  n T kappa of the glass 0.00049
cooling rate 1e-04: Tf = 0.812, long-bond fraction 0.0234
  rate*tau*E/Tf^2 = 1.49
  S sampled 0.00254, formula 0.00252
  n T kappa of the glass 0.00050
fast/slow ratio: S 2.15, n T kappa 0.990
TRIANGULAR SPRING LATTICE (reduced units)
S/T from dynamical matrix 0.8889
n/M 0.8889, n/K 1.3333
SILICA GLASS (rough typical inputs)
Tf = 1450 K, T = 300 K, K_liq = 15 GPa
glass at Tf: K = 42, G = 34, M = 87.3 GPa
glass at T: K = 37, G = 31, M = 78.3 GPa
mass density 2200 kg/m3, 22.05 SiO2 units per nm3
S(0) of liquid at Tf: 0.0294
frozen part (also limit T -> 0): 0.0244
vibrational part at T: 0.00117
S(0) of glass at T: 0.0255
frozen/vibrational ratio: 20.9
mistaken n kB T/K, glass K: 0.00247, too small by factor 10.3
mistaken n kB T/K, liquid K: 0.00609, too small by factor 4.2
temperature the glass-K formula would need: 3104 K
S(0) with Tf = 1300 K, same moduli: 0.0230
frozen part if K replaced M: 0.0189
NEGLECTED EFFECTS (relative size)
quantum vibration, q = 0.1 1/nm: 1.9e-05 of vibrational part
volume expansion 1.5e-06 1/K, specific heat 740 J/(kg K)
adiabatic minus isothermal M: 7.2e-06
thermal contraction from Tf to T: 0.17 %
drift of K/G on cooling: +0.75 % of frozen part
uneven contraction, assumed sensitivity 10: 3.5 % of frozen part
```
